# Thermodynamic overpotential and pH in sequential proton and electron transfer: a numerical check

```python
# Cycle A -(e)-> A- -(H+)-> AH -(H+,e)-> AH2.  U1: potential of A/A- vs SHE;
# pKa: of AH; U3: potential of AH/AH2 vs RHE; kappa = kT ln10; eta = Ueq - U;
# delta = kappa (pKa - pH); x = Ueq - U1 - kappa pKa.  Units V and eV.
# eta_T = least eta with every state at or below all earlier states holding
# fewer electrons.  Result under test: eta_T = max(|x|, |x+delta|), with
# Ueq = (U1 + kappa pKa + U3)/2 vs RHE; plus its kinetic counterparts
# (Butler-Volmer coefficient a, prefactors k1, k3, deprotonation rate kp).
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
mp.mp.dps = 120
T = 298.15
kT = const.k * T / const.e
kappa = kT * math.log(10)
hartree = const.physical_constants['Hartree energy in eV'][0]

def steps(U_rhe, pH, U1, pKa, U3):
    mu_H = kT * math.log(10.0 ** (-pH))
    U_she = U_rhe + mu_H
    return [U_she - U1, kT * math.log(10.0 ** (-pKa)) - mu_H, U_she - U3 - mu_H]

def bisect(is_high, lo, hi, n=46):
    for _ in range(n):
        mid = 0.5 * (lo + hi)
        lo, hi = (lo, mid) if is_high(mid) else (mid, hi)
    return hi

def golden(f, lo, hi, n=60):
    g = (math.sqrt(5) - 1) / 2
    c, d = hi - g * (hi - lo), lo + g * (hi - lo)
    fc, fd = f(c), f(d)
    for _ in range(n):
        if fc < fd:
            hi, d, fd = d, c, fc
            c = hi - g * (hi - lo); fc = f(c)
        else:
            lo, c, fc = c, d, fd
            d = lo + g * (hi - lo); fd = f(d)
    return 0.5 * (lo + hi)

def eta_levels(pH, p, mode='pairs'):
    ns = 2 if mode == 'single' else 3
    Ueq = bisect(lambda U: sum(steps(U, pH, *p)[:ns]) > 0, -6, 6)
    ne = [0, 1, 1] if ns == 2 else [0, 1, 1, 2, 3, 3, 4]
    if mode == 'strict':
        pairs = [(i, i + 1) for i in range(6)]
    else:
        pairs = [(i, j) for j in range(len(ne)) for i in range(j) if ne[j] > ne[i]]
    def ok(eta):
        s = steps(Ueq - eta, pH, *p)
        G = [0.0]
        for d in (s[:2] if ns == 2 else s + s):
            G.append(G[-1] + d)
        return all(G[j] <= G[i] + 1e-12 for i, j in pairs)
    return (bisect(ok, -1, 10) if ok(10) else math.inf), Ueq

def master(U, pH, p, a=0.5, k1=1, k3=1, kp='1e40'):
    g1, _, g3 = [mp.mpf(g) / kT for g in steps(U, pH, *p)]
    f1, b1 = k1 * mp.exp(-a * g1), k1 * mp.exp(g1 - a * g1)
    f3, b3 = k3 * mp.exp(-a * g3), k3 * mp.exp(g3 - a * g3)
    b2 = mp.mpf(kp); f2 = b2 * mp.mpf(10) ** (p[1] - pH)
    M = mp.matrix([[-(f1 + b3), b1, f3], [f1, -(b1 + f2), b2], [1, 1, 1]])
    th = mp.lu_solve(M, mp.matrix([0, 0, 1]))
    return f1 * th[0] - b1 * th[1], th

def model(Ueq, x, pKa):
    return (Ueq - x - kappa * pKa, pKa, Ueq + x)

rng = np.random.default_rng(1)
for trial in range(60):
    p = (rng.uniform(-0.6, 0.4), rng.uniform(1, 13), rng.uniform(-0.2, 1.0))
    pH = rng.uniform(0, 14)
    Ueq = (p[0] + kappa * p[1] + p[2]) / 2
    x, d = Ueq - p[0] - kappa * p[1], kappa * (p[1] - pH)
    e, U = eta_levels(pH, p)
    assert abs(U - Ueq) < 1e-9 and abs(e - max(abs(x), abs(x + d))) < 1e-9
    es, _ = eta_levels(pH, p, 'strict')
    assert (es == math.inf) if d < 0 else (abs(es - max(x + d, -x)) < 1e-9 and abs(es - e) < 1e-9)
    e1, Uc = eta_levels(pH, p, 'single')
    assert abs(Uc - p[0] - kappa * p[1]) < 1e-9 and abs(e1 - max(d, 0)) < 1e-9
    assert abs(max(steps(Uc, pH, *p)[:2]) - abs(d)) < 1e-9
    if trial < 8:
        assert abs(bisect(lambda V: master(V, pH, p)[0] < 0, -2, 3, 40) - Ueq) < 1e-8
        Uh = bisect(lambda V: master(V, pH, p, k3=0)[1][0] > 0.5, -2, 3, 40)
        assert abs(Uh - Uc - kT * math.log1p(10 ** (pH - p[1]))) < 1e-8
        a, k1, k3, h = rng.uniform(0.2, 0.8), 2.0, 0.7, rng.uniform(0.01, 0.5)
        f, fm = 1 / (1 + math.exp(-d / kT)), 1 / (1 + math.exp(d / kT))
        s1, s3 = (x + d - h) / kT, (-x - h) / kT
        u1, w1 = k1 * math.exp(-a * s1), k1 * math.exp((1 - a) * s1) * fm
        u3, w3 = k3 * math.exp(-a * s3) * f, k3 * math.exp((1 - a) * s3)
        tof = (u1 * u3 - w1 * w3) / (u1 + w1 + u3 + w3)
        assert abs(master(Ueq - h, pH, p, a, k1, k3)[0] / tof - 1) < 1e-9

U0, pKa, xb = 0.40, 5.0, 0.10
p0, pb = model(U0, 0.0, pKa), model(U0, xb, pKa)
print(f"T = {T} K, kT = {kT:.6f} eV")
print(f"kappa = {kappa:.6f} eV = {kappa / hartree:.4e} hartree")
print(f"inputs: pKa = {pKa}, Ueq = {U0} V vs RHE, a = 0.5")
for x, p in ((0.0, p0), (xb, pb)):
    print(f"x = {x:.2f} eV: U1 = {p[0]:.4f} V vs SHE, U3 = {p[2]:.4f} V vs RHE")

def eta_K(pH, p, a=0.5):
    return brentq(lambda h: float(mp.log(master(U0 - h, pH, p, a)[0])), 1e-4, 3, xtol=1e-12)

print("pH delta/eV U1(RHE,x=0)/V etaT(x=0) etaT(x=.1) x_best/eV etaT(best) etaK(x=0) [V]")
for pH in (1.0, 3.0, 5.0, 7.0, 9.0):
    d = kappa * (pKa - pH)
    xo = golden(lambda y: eta_levels(pH, model(U0, y, pKa))[0], -0.5, 0.6, 45)
    eo = eta_levels(pH, model(U0, xo, pKa))[0]
    assert abs(xo + d / 2) < 1e-6 and abs(eo - abs(d) / 2) < 1e-6
    print(f"{pH:.0f} {d:+.4f} {p0[0] + kappa * pH:.4f} {eta_levels(pH, p0)[0]:.4f} "
          f"{eta_levels(pH, pb)[0]:.4f} {xo:+.4f} {eo:.4f} {eta_K(pH, p0):.4f}")
for x, p in ((0.0, p0), (xb, pb)):
    for pH in (3.0, 7.0):
        s = steps(U0, pH, *p)
        print(f"steps at Ueq, x={x:.2f}, pH {pH:.0f}: {s[0]:+.4f} {s[1]:+.4f} {s[2]:+.4f} eV")
e7 = eta_levels(7.0, p0)[0]
print(f"e*etaT(x=0, pH 7) = {e7:.4f} eV = {e7 / hartree:.4e} hartree")
print(f"single couple half-conversion at pH 7: {U0 + kT * math.log1p(10 ** (7 - pKa)):.4f} V vs RHE")
best = golden(lambda q: eta_levels(q, p0)[0], 0, 14, 45)
assert abs(best - pKa) < 1e-5
print(f"x=0: pH minimising etaT = {best:.4f}")
grid = np.arange(0, 10.001, 0.02)
for x in (xb, -xb):
    v = np.array([eta_levels(q, model(U0, x, pKa))[0] for q in grid])
    flat = grid[v < v.min() + 1e-8]
    lo, hi = sorted((pKa, pKa + 2 * x / kappa))
    assert abs(v.min() - abs(x)) < 1e-8
    assert abs(flat[0] - lo) < 0.021 and abs(flat[-1] - hi) < 0.021
    print(f"x={x:+.2f} eV: plateau {v.min():.4f} V, pH {lo:.3f} to {hi:.3f}")

# Eight units from pKa the neglected terms are below 10**(-8a) in relative size.
for a in (0.5, 0.7):
    lo, hi = eta_K(pKa - 8, p0, a), eta_K(pKa + 8, p0, a)
    assert abs(lo - 8 * kappa) < 2e-5 and abs(hi - 8 * kappa / a) < 2e-5
    print(f"a={a}: etaK/kappa at pKa-8: {lo / kappa:.4f}, at pKa+8: {hi / kappa:.4f}")
for h in (1e-4, 0.05, 0.5):
    q = math.exp(-h / kT)
    y = max(r.real for r in np.roots([1 + q, 0, -q, -2]) if abs(r.imag) < 1e-9)
    num = golden(lambda z: -master(U0 - h, z, p0)[0], 1, 9)
    assert abs(num - (pKa - 2 * math.log10(y))) < 1e-5
    print(f"a=0.5, eta={h} V: q={q:.4g}, y={y:.4f}, best pH - pKa = {num - pKa:+.4f}")
for a, r in ((0.5, 1.0), (0.3, 10.0), (0.5, 0.01)):
    num = golden(lambda z: -master(U0 - 0.8, z, p0, a, r, 1.0)[0], 1, 9)
    assert abs(num - (pKa - math.log10(r / a) / (1 + a))) < 1e-5
    print(f"eta=0.8 V, a={a}, k1/k3={r}: best pH - pKa = {num - pKa:+.4f}")
zK = golden(lambda z: eta_K(z, p0), 3, 7, 30)
assert pKa - 0.21 < zK < pKa - 0.13
print(f"etaK minimum {eta_K(zK, p0):.4f} V at pH - pKa = {zK - pKa:+.3f}")
for h in (0.5, 1.5, 2.0):
    t = float(master(U0 - h, 7.0, p0, kp='1e3')[0])
    assert t < 1e3 * 10 ** (pKa - 7) * (1 + 1e-12)
    print(f"kp/k=1000, pH 7, eta={h} V: TOF/k = {t:.5f}")
assert abs(t / (1e3 * 10 ** (pKa - 7)) - 1) < 1e-9

def log_anodic(pH, alpha):
    aH, Ka = 10.0 ** (-pH), 10.0 ** (-pKa)
    c = brentq(lambda c: c * aH - Ka * (1 - c), 0, 1, xtol=1e-300)
    return math.log(c) + alpha * steps(U0, pH, *p0)[0] / kT
for alpha in (0.3, 0.5, 0.7):
    num = golden(lambda z: -log_anodic(z, alpha), 1, 9)
    assert abs(num - pKa - math.log10((1 - alpha) / alpha)) < 1e-4
    print(f"dissolved acid, alpha={alpha}: peak pH - pKa = {num - pKa:+.4f}")
print("checks complete")
```

Output:

```
T = 298.15 K, kT = 0.025693 eV
kappa = 0.059159 eV = 2.1741e-03 hartree
inputs: pKa = 5.0, Ueq = 0.4 V vs RHE, a = 0.5
x = 0.00 eV: U1 = 0.1042 V vs SHE, U3 = 0.4000 V vs RHE
x = 0.10 eV: U1 = 0.0042 V vs SHE, U3 = 0.5000 V vs RHE
pH delta/eV U1(RHE,x=0)/V etaT(x=0) etaT(x=.1) x_best/eV etaT(best) etaK(x=0) [V]
1 +0.2366 0.1634 0.2366 0.3366 -0.1183 0.1183 0.2372
3 +0.1183 0.2817 0.1183 0.2183 -0.0592 0.0592 0.1237
5 +0.0000 0.4000 0.0000 0.1000 -0.0000 0.0000 0.0614
7 -0.1183 0.5183 0.1183 0.1000 +0.0592 0.0592 0.2372
9 -0.2366 0.6366 0.2366 0.1366 +0.1183 0.1183 0.4733
steps at Ueq, x=0.00, pH 3: +0.1183 -0.1183 +0.0000 eV
steps at Ueq, x=0.00, pH 7: -0.1183 +0.1183 +0.0000 eV
steps at Ueq, x=0.10, pH 3: +0.2183 -0.1183 -0.1000 eV
steps at Ueq, x=0.10, pH 7: -0.0183 +0.1183 -0.1000 eV
e*etaT(x=0, pH 7) = 0.1183 eV = 4.3481e-03 hartree
single couple half-conversion at pH 7: 0.5186 V vs RHE
x=0: pH minimising etaT = 5.0000
x=+0.10 eV: plateau 0.1000 V, pH 5.000 to 8.381
x=-0.10 eV: plateau 0.1000 V, pH 1.619 to 5.000
a=0.5: etaK/kappa at pKa-8: 8.0001, at pKa+8: 16.0000
a=0.7: etaK/kappa at pKa-8: 8.0000, at pKa+8: 11.4286
a=0.5, eta=0.0001 V: q=0.9961, y=1.1656, best pH - pKa = -0.1331
a=0.5, eta=0.05 V: q=0.1428, y=1.2396, best pH - pKa = -0.1866
a=0.5, eta=0.5 V: q=3.534e-09, y=1.2599, best pH - pKa = -0.2007
eta=0.8 V, a=0.5, k1/k3=1.0: best pH - pKa = -0.2007
eta=0.8 V, a=0.3, k1/k3=10.0: best pH - pKa = -1.1714
eta=0.8 V, a=0.5, k1/k3=0.01: best pH - pKa = +1.1326
etaK minimum 0.0600 V at pH - pKa = -0.191
kp/k=1000, pH 7, eta=0.5 V: TOF/k = 9.43307
kp/k=1000, pH 7, eta=1.5 V: TOF/k = 10.00000
kp/k=1000, pH 7, eta=2.0 V: TOF/k = 10.00000
dissolved acid, alpha=0.3: peak pH - pKa = +0.3680
dissolved acid, alpha=0.5: peak pH - pKa = +0.0000
dissolved acid, alpha=0.7: peak pH - pKa = -0.3680
checks complete
```
